# Cubic elastic constants from bulk modulus and two film strain ratios: a numerical check

```python
"""
Elastic constants of a cubic crystal from two equibiaxially strained films.
Result under test, with r = -(normal strain)/(in-plane strain):
  C11 = 3B/(1+r001),  C12 = 3B r001/(2(1+r001)),
  C44 = 3B(2-r111)/(4(1+r111)).
B: bulk modulus; r001, r111: ratios of (001) and (111) films with a free
top face. Moduli are in GPa. C44 uses engineering shear strain.
The independent road solves for zero traction with the full stress law,
allowing normal-to-plane shear. Example inputs are round, rough values in
the regime of SrTiO3 films at room temperature.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq

I3 = np.eye(3)
rng = np.random.default_rng(7)


def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


N001, N111, N110, N112 = map(
    unit, ([0, 0, 1], [1, 1, 1], [1, 1, 0], [1, 1, 2]))


def recover(bulk, r001, r111):
    c11 = 3 * bulk / (1 + r001)
    c12 = 3 * bulk * r001 / (2 * (1 + r001))
    c44 = 3 * bulk * (2 - r111) / (4 * (1 + r111))
    return np.array([c11, c12, c44])


def stress(strain, c):
    c11, c12, c44 = c
    return (c12 * np.trace(strain) * I3 + 2 * c44 * strain
            + (c11 - c12 - 2 * c44) * np.diag(np.diag(strain)))


def relax(n, in_plane, c):
    """Full strain and shear vector after all face tractions vanish."""
    matrix = np.array([stress((np.outer(n, u) + np.outer(u, n)) / 2, c) @ n
                       for u in I3]).T
    b = np.linalg.solve(matrix, -stress(in_plane, c) @ n)
    strain = in_plane + (np.outer(n, b) + np.outer(b, n)) / 2
    return strain, b - (b @ n) * n


def film_ratio(n, c):
    strain, _ = relax(n, I3 - np.outer(n, n), c)
    return -n @ strain @ n


# Random stable crystals: solve the films, then recover the constants.
for _ in range(200):
    bulk, tetragonal_shear, c44 = rng.uniform(20, 300, 3)
    c = np.array([bulk + 4 * tetragonal_shear / 3,
                  bulk - 2 * tetragonal_shear / 3, c44])
    ratios = [film_ratio(n, c) for n in (N001, N111)]
    assert np.allclose(recover(bulk, *ratios), c, rtol=1e-9, atol=1e-8)
    assert np.isclose(film_ratio(N110, c),
                      6 * bulk / (c[0] + c[1] + 2 * c[2]) - 1)
    assert np.allclose([film_ratio(n, 2 * c) for n in (N001, N111)], ratios)
    for n, r in zip((N001, N111), ratios):
        plane = I3 - np.outer(n, n)
        strain, shear = relax(n, plane, c)
        assert np.linalg.norm(shear) < 1e-10
        assert np.allclose(stress(strain, c),
                           1.5 * bulk * (2 - r) * plane, atol=1e-8)
        a = rng.normal(size=(3, 3))
        uneven = plane @ (a + a.T) @ plane
        strain, _ = relax(n, uneven, c)
        assert np.isclose(n @ strain @ n, -r * np.trace(uneven) / 2)

# Equal ratios in an isotropic crystal, from the traction solver.
isotropic = np.array([300.0, 100.0, 100.0])
assert np.isclose(film_ratio(N001, isotropic), film_ratio(N111, isotropic))

# Stability from eigenvalues against the allowed interval of both ratios.
for _ in range(2000):
    ra, rb = rng.uniform(-3, 4, 2)
    c11, c12, c44 = recover(100.0, ra, rb)
    stiffness = np.diag([c11 - c12] * 3 + [c44] * 3)
    stiffness[:3, :3] += c12
    stable = np.linalg.eigvalsh(stiffness).min() > 0
    assert stable == (-1 < ra < 2 and -1 < rb < 2)

# Worked example.
B = 175.0
e = -0.0050
x001, x111 = 0.0032, 0.0027
a0 = 0.3905
r001, r111 = -x001 / e, -x111 / e
C = recover(B, r001, r111)
C11, C12, C44 = C
cprime = (C11 - C12) / 2
M001, M111 = [1.5 * B * (2 - r) for r in (r001, r111)]
r110 = film_ratio(N110, C)
_, shear112 = relax(N112, I3 - np.outer(N112, N112), C)
assert np.linalg.norm(shear112) > 1e-3

# Unequal in-plane strains with equal mean: (110) distinguishes them.
u, v = unit([1, -1, 0]), np.array([0.0, 0.0, 1.0])
s1, _ = relax(N110, 2 * np.outer(u, u), C)
s2, _ = relax(N110, 2 * np.outer(v, v), C)
r110_u, r110_v = -N110 @ s1 @ N110, -N110 @ s2 @ N110
assert abs(r110_u - r110_v) > 0.05

# Uncertainties: linear propagation against random sampling.
dB, dr = 2.0, 0.01
relative_error = np.array([
    np.hypot(dB / B, dr / (1 + r001)),
    np.hypot(dB / B, dr / (r001 * (1 + r001))),
    np.hypot(dB / B, 3 * dr / ((2 - r111) * (1 + r111)))])
dC = C * relative_error
samples = recover(rng.normal(B, dB, 200000),
                  rng.normal(r001, dr, 200000),
                  rng.normal(r111, dr, 200000))
assert np.allclose(samples.std(axis=1), dC, rtol=0.02)

# Rough third-order constants for sizing nonlinear elasticity, in GPa.
C111, C112, C123, C144, C155, C456 = -5000, -800, 0, -800, -300, 100


def energy(eta):
    """Energy per reference volume as a function of Lagrangian strain."""
    p, q, s = np.diag(eta)
    yz, xz, xy = eta[1, 2], eta[0, 2], eta[0, 1]
    second = (C11 * (p*p + q*q + s*s) / 2 + C12 * (p*q + q*s + s*p)
              + 2 * C44 * (yz**2 + xz**2 + xy**2))
    third = (C111 * (p**3 + q**3 + s**3) / 6
             + C112 * (p*p*(q+s) + q*q*(p+s) + s*s*(p+q)) / 2
             + C123 * p*q*s
             + 2 * C144 * (p*yz**2 + q*xz**2 + s*xy**2)
             + 2 * C155 * (yz**2*(q+s) + xz**2*(p+s) + xy**2*(p+q))
             + 8 * C456 * yz*xz*xy)
    return second + third


def nonlinear_normal(n, in_plane):
    nn = np.outer(n, n)
    h = 1e-30

    def slope(normal):
        z = normal + 1j * h
        eta = (in_plane + in_plane**2/2) * (I3-nn) + (z + z*z/2) * nn
        return energy(eta).imag / h

    return brentq(slope, -0.03, 0.03, xtol=1e-15)


def nonlinear_ratio(n, strain):
    return -nonlinear_normal(n, strain) / strain


def two_film_ratio(n, strain, lattice_shift=0.0):
    scale = 1 + lattice_shift
    normal = [(1 + nonlinear_normal(n, s)) * scale - 1
              for s in (strain, -strain)]
    plane = [(1 + s) * scale - 1 for s in (strain, -strain)]
    return -(normal[0] - normal[1]) / (plane[0] - plane[1])


# Pressure derivative of B from the energy against its closed form.
def pressure(volume):
    h = 1e-30
    z = volume + 1j * h
    return -energy((z**(2/3) - 1) / 2 * I3).imag / h


h = 1e-3
bprime_num = (pressure(1+h) + pressure(1-h)) / (B*h*h) - 1
bprime = -(C111 + 6*C112 + 2*C123) / (9*B)
assert abs(bprime_num - bprime) < 0.01

# Single-film error is first order in strain; two-film error is second.
for n, r in ((N001, r001), (N111, r111)):
    one = [nonlinear_ratio(n, s) - r for s in (0.001, 0.0005)]
    two = [two_film_ratio(n, s) - r for s in (0.001, 0.0005)]
    assert abs(one[0] / one[1] - 2) < 0.3
    assert abs(two[0] / two[1] - 4) < 0.3

nl001, nl111 = [nonlinear_ratio(n, e) for n in (N001, N111)]
C_nl = recover(B, nl001, nl111)

# The film's strain-free lattice is larger than the assumed one.
shift = 2e-4


def shifted_ratio(normal):
    return -((1+normal)*(1+shift)-1) / ((1+e)*(1+shift)-1)


sh001, sh111 = shifted_ratio(x001), shifted_ratio(x111)
C_shift = recover(B, sh001, sh111)
tw001, tw111 = [two_film_ratio(n, e, shift) for n in (N001, N111)]
C_two = recover(B, tw001, tw111)
assert abs(tw001-r001) < 0.1*abs(sh001-r001)
assert abs(tw111-r111) < 0.1*abs(sh111-r111)

# Other rough sizes: adiabatic B, electrostriction and miscut.
temperature, alpha, gruneisen = 300.0, 9e-6, 2.0
adiabatic_excess = 3 * alpha * gruneisen * temperature
field, permittivity, Q11 = 1e7, 300.0, 0.05
polarization = epsilon_0 * (permittivity - 1) * field
electro_strain = Q11 * polarization**2
electro_ratio = electro_strain / abs(e)
angle = np.deg2rad(0.5)
tilt001 = np.cos(angle)*N001 + np.sin(angle)*unit([1, 0, 0])
tilt111 = np.cos(angle)*N111 + np.sin(angle)*unit([1, 1, -2])
miscut = [film_ratio(tilt001, C)-r001, film_ratio(tilt111, C)-r111]


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


show("Input B", B, "GPa")
show("In-plane strain, both films", 100*e, "%")
show("Normal strain (001)", 100*x001, "%")
show("Normal strain (111)", 100*x111, "%")
show("Strain-free lattice parameter", a0, "nm")
show("Strained (001) spacing", a0*(1+x001), "nm", 5)
show("Strained (111) spacing", a0/np.sqrt(3)*(1+x111), "nm", 5)
show("r001", r001)
show("r111", r111)
show("L001 = C11", 3*B/(1+r001), "GPa")
show("L111", 3*B/(1+r111), "GPa")
for name, value, error in zip(("C11", "C12", "C44"), C, dC):
    print(f"{name}: {value:.1f} +/- {error:.1f} GPa")
print(f"Assumed standard errors: B {dB:g} GPa, each r {dr:g}")
show("(C11-C12)/2", cprime, "GPa")
show("Anisotropy 2C44/(C11-C12)", C44/cprime)
show("Biaxial modulus (001)", M001, "GPa")
show("Biaxial modulus (111)", M111, "GPa")
show("In-plane stress (001)", M001*e, "GPa")
show("In-plane stress (111)", M111*e, "GPa")
show("Predicted r110", r110)
print(f"r110, mean-strain basis, strain only on [1-10]: {r110_u:.4f}")
print(f"r110, mean-strain basis, strain only on [001]: {r110_v:.4f}")
show("(112) shear vector / in-plane strain", np.linalg.norm(shear112))
print("Rough third-order constants C111,C112,C123:", C111, C112, C123, "GPa")
print("Rough third-order constants C144,C155,C456:", C144, C155, C456, "GPa")
show("Pressure derivative of B", bprime)
print(f"Nonlinear single-film r001, r111: {nl001:.4f}, {nl111:.4f}")
print("C11,C12,C44 from them:", np.round(C_nl, 1), "GPa")
show("Lattice-parameter shift", 100*shift, "%")
print(f"Shifted-reference r001, r111: {sh001:.4f}, {sh111:.4f}")
print("C11,C12,C44 from them:", np.round(C_shift, 1), "GPa")
print("Two-film strains: -0.5 and +0.5 %" if e == -0.005 else
      f"Two-film strains: {100*e:g} and {-100*e:g} %")
print(f"Two-film r001, r111, both errors on: {tw001:.5f}, {tw111:.5f}")
print("C11,C12,C44 from them:", np.round(C_two, 1), "GPa")
show("Temperature", temperature, "K")
show("Rough linear thermal expansion", alpha, "1/K")
show("Rough Gruneisen parameter", gruneisen)
show("Adiabatic excess of B", 100*adiabatic_excess, "%", 3)
show("Rough built-in field", field/1e8, "MV/cm")
show("Rough relative permittivity", permittivity)
show("Rough electrostriction Q11", Q11, "m^4/C^2")
show("Induced polarization", polarization*100, "uC/cm2", 3)
show("Electrostrictive strain of a free crystal, field along a cube axis", 100*electro_strain, "%", 3)
show("Rough size of change in r from this free-crystal strain", electro_ratio, "", 3)
show("Miscut angle", np.rad2deg(angle), "degree")
print(f"Miscut changes in r001, r111, strain taken along the surface normal: {miscut[0]:.2e}, {miscut[1]:.2e}")
print("all good")
```

Running it gives:

```
Input B: 175 GPa
In-plane strain, both films: -0.5 %
Normal strain (001): 0.32 %
Normal strain (111): 0.27 %
Strain-free lattice parameter: 0.3905 nm
Strained (001) spacing: 0.39175 nm
Strained (111) spacing: 0.22606 nm
r001: 0.64
r111: 0.54
L001 = C11: 320.1 GPa
L111: 340.9 GPa
C11: 320.1 +/- 4.1 GPa
C12: 102.4 +/- 1.5 GPa
C44: 124.4 +/- 2.2 GPa
Assumed standard errors: B 2 GPa, each r 0.01
(C11-C12)/2: 108.8 GPa
Anisotropy 2C44/(C11-C12): 1.143
Biaxial modulus (001): 357 GPa
Biaxial modulus (111): 383.2 GPa
In-plane stress (001): -1.785 GPa
In-plane stress (111): -1.916 GPa
Predicted r110: 0.5638
r110, mean-strain basis, strain only on [1-10]: 0.5174
r110, mean-strain basis, strain only on [001]: 0.6103
(112) shear vector / in-plane strain: 0.1009
Rough third-order constants C111,C112,C123: -5000 -800 0 GPa
Rough third-order constants C144,C155,C456: -800 -300 100 GPa
Pressure derivative of B: 6.222
Nonlinear single-film r001, r111: 0.6501, 0.5421
C11,C12,C44 from them: [318.2 103.4 124.1] GPa
Lattice-parameter shift: 0.02 %
Shifted-reference r001, r111: 0.7083, 0.6042
C11,C12,C44 from them: [307.3 108.8 114.2] GPa
Two-film strains: -0.5 and +0.5 %
Two-film r001, r111, both errors on: 0.64022, 0.53992
C11,C12,C44 from them: [320.1 102.5 124.4] GPa
Temperature: 300 K
Rough linear thermal expansion: 9e-06 1/K
Rough Gruneisen parameter: 2
Adiabatic excess of B: 1.62 %
Rough built-in field: 0.1 MV/cm
Rough relative permittivity: 300
Rough electrostriction Q11: 0.05 m^4/C^2
Induced polarization: 2.65 uC/cm2
Electrostrictive strain of a free crystal, field along a cube axis: 0.0035 %
Rough size of change in r from this free-crystal strain: 0.00701
Miscut angle: 0.5 degree
Miscut changes in r001, r111, strain taken along the surface normal: -2.13e-05, 1.55e-05
all good
```
